# Does a temperature plateau in growth per cycle prove self-limiting growth?: a program that tests the result

```python
"""
Result under test: a weak temperature dependence of growth per cycle does not
prove self-limitation. Diffusion-limited continuous growth also has a plateau,
but its coverage is proportional to dose.

Continuous surface:    coverage = E / [N (Rtr + Rs)]
Self-limiting surface: N [Rtr*c - Rs*ln(1-c)] = E, with c the coverage
E: time integral of precursor mole fraction at the edge of the gas layer
N: metal sites per area in a monolayer
Rtr, Rs: transport and surface resistances (mole fraction / particle flux)
The formulas are compared with a time-dependent diffusion calculation that
includes thermal diffusion, the pulse and the purge. Internal units are SI,
except activation energies in eV and the monolayer thickness in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

kB = const.k
kB_eV = const.k / const.e
torr = const.atm / 760.0

# Rough parameters for GaAs growth from trimethylgallium in hydrogen.
# The thermal diffusion factor alpha_ref is low: kinetic theory gives about
# 0.7-0.8 at 300 K and 1.2 at 900 K, which lowers continuous growth at 900 K.
pressure = 76.0 * torr
T_in = 300.0
layer = 0.01
D_atm = 0.4e-4             # diffusion coefficient at T_in and 1 atm
m_diff = 1.75
alpha_ref = 0.5
x_feed = 6.0e-5
k_ref, T_ref, E_act = 0.10, 700.0, 1.3
lattice = 0.565e-9
sites = 2.0 / lattice**2
ml_nm = lattice / 2.0 * 1e9
D_in = D_atm * const.atm / pressure
n_in = pressure / (kB * T_in)


def capture_velocity(T):
    return k_ref * np.exp(-E_act / kB_eV * (1.0 / T - 1.0 / T_ref))


def layer_average(T, alpha):
    q = alpha + 1.0 - m_diff
    ratio = T / T_in
    return (ratio**(q + 1.0) - 1.0) / ((q + 1.0) * (ratio - 1.0))


def resistances(T, alpha=alpha_ref):
    transport = layer * layer_average(T, alpha) / (n_in * D_in)
    n_surface = pressure / (kB * T)
    surface = (T / T_in)**alpha / (n_surface * capture_velocity(T))
    return transport, surface


def continuous(T, pulse, alpha=alpha_ref):
    return x_feed * pulse / (sites * sum(resistances(T, alpha)))


def limited(T, pulse):
    transport, surface = resistances(T)
    dose = x_feed * pulse / sites
    # y = -ln(1-coverage) avoids loss of precision near saturation
    y = brentq(lambda v: -transport * np.expm1(-v) + surface * v - dose,
               0.0, dose / surface)
    return -np.expm1(-y)


def simulate(T_s, segments, self_limiting, alpha=alpha_ref, speedup=1.0):
    """Integrate gas diffusion and surface uptake; return final coverage."""
    cells = 100
    dz = layer / cells
    slope = (T_s - T_in) / layer
    T_nodes = T_in + slope * np.linspace(0.0, layer, cells + 1)
    T_mid = 0.5 * (T_nodes[1:] + T_nodes[:-1])
    density = pressure / (kB * T_nodes)
    nD = pressure / (kB * T_mid) * D_in * (T_mid / T_in)**m_diff
    capture = density[-1] * capture_velocity(T_s) * speedup

    def rhs(_time, y, edge):
        x = np.concatenate(([edge], y[:-1]))
        flux = -nD * (np.diff(x) / dz
                      + alpha * 0.5 * (x[1:] + x[:-1]) * slope / T_mid)
        free = 1.0 - y[-1] if self_limiting else 1.0
        uptake = capture * x[-1] * free
        out = np.empty_like(y)
        out[:cells - 1] = (flux[:-1] - flux[1:]) / (density[1:-1] * dz)
        out[cells - 1] = (flux[-1] - uptake) / (density[-1] * dz / 2.0)
        out[-1] = uptake * x_feed / sites
        return out

    y = np.zeros(cells + 1)
    for duration, edge in list(segments) + [(2.0, 0.0)]:
        sol = solve_ivp(rhs, (0.0, duration), y, args=(edge,),
                        method="LSODA", lband=1, uband=1,
                        rtol=1e-7, atol=1e-10, t_eval=[duration])
        assert sol.success
        y = sol.y[:, -1]
    assert np.max(np.abs(y[:-1])) < 1e-5   # purge has emptied the layer
    return y[-1]


# Uptake laws against the time-dependent calculation
numeric = {}
worst_cont = worst_lim = 0.0
for T, pulse in [(700.0, 1.0), (850.0, 1.0), (950.0, 1.0),
                 (900.0, 0.25), (900.0, 1.0), (900.0, 2.0), (900.0, 4.0)]:
    c = simulate(T, [(pulse, 1.0)], False)
    s = simulate(T, [(pulse, 1.0)], True)
    numeric[T, pulse] = (c, s)
    worst_cont = max(worst_cont, abs(c / continuous(T, pulse) - 1.0))
    worst_lim = max(worst_lim, abs(s / limited(T, pulse) - 1.0))
# Tolerance covers the second-order spatial grid error
assert worst_cont < 1e-3 and worst_lim < 1e-3

# Same dose in a different pulse shape
shaped = simulate(850.0, [(0.5, 1.6), (1.0, 0.2)], True)
assert abs(shaped - numeric[850.0, 1.0][1]) < 1e-3

# Similar temperature plateaus, different dose responses
spread_c = numeric[950.0, 1.0][0] / numeric[850.0, 1.0][0] - 1.0
spread_s = numeric[950.0, 1.0][1] / numeric[850.0, 1.0][1] - 1.0
assert abs(spread_c) < 0.10 and abs(spread_s) < 0.10
double_c = numeric[900.0, 2.0][0] / numeric[900.0, 1.0][0]
double_s = numeric[900.0, 2.0][1] / numeric[900.0, 1.0][1]
assert abs(double_c - 2.0) < 2e-3 and double_s < 1.1
short_c, short_s = numeric[900.0, 0.25]
assert abs(short_s / short_c - 1.0) < 0.01

# Apparent activation energy: numerical slope against resistance weighting
T0 = 900.0
low = simulate(T0 - 5.0, [(1.0, 1.0)], False)
high = simulate(T0 + 5.0, [(1.0, 1.0)], False)
E_numeric = np.log(high / low) * kB_eV / (1/(T0 - 5.0) - 1/(T0 + 5.0))
Rtr, Rs = resistances(T0)
q_ref = alpha_ref + 1.0 - m_diff
log_slope = T0 / (T0 - T_in) * ((T0 / T_in)**q_ref
                                / layer_average(T0, alpha_ref) - 1.0)
E_transport = -kB_eV * T0 * log_slope
E_surface = E_act - (1.0 + alpha_ref) * kB_eV * T0
E_formula = (Rs * E_surface + Rtr * E_transport) / (Rs + Rtr)
assert abs(E_numeric - E_formula) < 5e-4

# Fast capture and alpha = m-1 must give a flat continuous growth rate
flat_low = simulate(850.0, [(1.0, 1.0)], False, m_diff - 1.0, 1e4)
flat_high = simulate(950.0, [(1.0, 1.0)], False, m_diff - 1.0, 1e4)
assert abs(flat_high / flat_low - 1.0) < 5e-4

# Sizes of neglected or uncertain effects, from rough inputs
film_ratio = (950.0 + T_in) / (850.0 + T_in)
thickness_change = film_ratio**0.35 - 1.0
flow_speed, channel_height, wafer_length = 1.0, 0.03, 0.05
flux = x_feed / (Rtr + Rs)
depletion = flux * wafer_length / (n_in * x_feed * flow_speed * channel_height)
boil_T, vapor_E = 2500.0, 2.7
vapor_p = const.atm * np.exp(-vapor_E / kB_eV * (1/950.0 - 1/boil_T))
evaporation = vapor_p / pressure / x_feed
mass = 114.8 * const.atomic_mass
impact_velocity = np.sqrt(8.0 * kB * 950.0 / (np.pi * mass)) / 4.0
capture_probability = capture_velocity(950.0) / impact_velocity
assert capture_probability < 1.0

print("INPUTS (rough values; thermal diffusion factor is low)")
print(f"pressure {pressure/torr:.0f} Torr; cold edge {T_in:.0f} K")
print(f"gas layer {layer*100:.1f} cm; feed mole fraction {x_feed:.1e}")
print(f"D at cold edge {D_in*1e4:.2f} cm2/s; exponent m {m_diff:.2f}")
print(f"thermal diffusion factor {alpha_ref:.2f}; q {q_ref:.2f}")
print(f"capture velocity {k_ref*100:.0f} cm/s at {T_ref:.0f} K")
print(f"surface activation energy {E_act:.2f} eV")
print(f"lattice constant {lattice*1e9:.3f} nm; monolayer {ml_nm:.4f} nm")
print(f"Ga site density {sites*1e-4:.3e} cm^-2")
print("AT 900 K")
print(f"layer average M {layer_average(T0, alpha_ref):.4f}")
print(f"capture velocity {capture_velocity(T0)*100:.0f} cm/s")
print(f"Rtr {Rtr*1e4:.3e} cm2 s; Rs {Rs*1e4:.3e} cm2 s")
print(f"Rs/Rtr {Rs/Rtr:.4f}; continuous flux {flux*1e-4:.3e} cm^-2 s^-1")
print(f"cold-edge diffusion time {layer**2/D_in:.3f} s")
print(f"surface-only apparent energy {E_surface:.3f} eV")
print(f"transport-only apparent energy {E_transport:.4f} eV")
print(f"total apparent energy: formula {E_formula:.4f} eV")
print(f"total apparent energy: simulation {E_numeric:.4f} eV")
print("GPC FOR 1 s PULSE: T (K), continuous (nm), self-limiting (nm)")
for T in (600.0, 700.0, 800.0, 850.0, 900.0, 950.0):
    print(f"{T:.0f}  {continuous(T, 1.0)*ml_nm:.4f}"
          f"  {limited(T, 1.0)*ml_nm:.4f}")
print(f"850 to 950 K: continuous {100*spread_c:+.2f} %")
print(f"850 to 950 K: self-limiting {100*spread_s:+.2f} %")
print(f"850 to 950 K: capture velocity ratio "
      f"{capture_velocity(950.0)/capture_velocity(850.0):.2f}")
print("GPC AT 900 K: pulse (s), continuous (nm), self-limiting (nm)")
for pulse in (0.25, 0.5, 1.0, 2.0, 4.0):
    print(f"{pulse:.2f}  {continuous(T0, pulse)*ml_nm:.4f}"
          f"  {limited(T0, pulse)*ml_nm:.4f}")
print(f"GPC ratio, 2 s to 1 s: continuous {double_c:.4f}")
print(f"GPC ratio, 2 s to 1 s: self-limiting {double_s:.4f}")
print(f"pulse for one continuous monolayer {1/continuous(T0, 1.0):.3f} s")
print(f"largest relative error: continuous {worst_cont:.1e}")
print(f"largest relative error: self-limiting {worst_lim:.1e}")
print(f"flat-limit change, 850 to 950 K {100*(flat_high/flat_low-1):+.4f} %")
print("THERMAL DIFFUSION: factor, GPC at 900 K (nm), 850-950 K change (%)")
for a in (0.0, 0.5, 0.75, 1.0):
    change = continuous(950.0, 1.0, a) / continuous(850.0, 1.0, a) - 1.0
    print(f"{a:.2f}  {continuous(T0, 1.0, a)*ml_nm:.4f}  {100*change:+.2f}")
print("OTHER EFFECTS (rough estimates)")
print(f"layer thickening, 850 to 950 K {100*thickness_change:.1f} %")
print(f"flow {flow_speed*100:.0f} cm/s, channel {channel_height*100:.0f} cm, "
      f"wafer {wafer_length*100:.0f} cm: depletion {100*depletion:.1f} %")
print(f"Ga vapour/feed fraction at 950 K {100*evaporation:.3f} %")
print(f"implied capture probability at 950 K {capture_probability:.2f}")
print("verified")
```

Output:

```
INPUTS (rough values; thermal diffusion factor is low)
pressure 76 Torr; cold edge 300 K
gas layer 1.0 cm; feed mole fraction 6.0e-05
D at cold edge 4.00 cm2/s; exponent m 1.75
thermal diffusion factor 0.50; q -0.25
capture velocity 10 cm/s at 700 K
surface activation energy 1.30 eV
lattice constant 0.565 nm; monolayer 0.2825 nm
Ga site density 6.265e+14 cm^-2
AT 900 K
layer average M 0.8530
capture velocity 1202 cm/s
Rtr 8.717e-20 cm2 s; Rs 1.767e-21 cm2 s
Rs/Rtr 0.0203; continuous flux 6.746e+14 cm^-2 s^-1
cold-edge diffusion time 0.250 s
surface-only apparent energy 1.184 eV
transport-only apparent energy 0.0127 eV
total apparent energy: formula 0.0360 eV
total apparent energy: simulation 0.0360 eV
GPC FOR 1 s PULSE: T (K), continuous (nm), self-limiting (nm)
600  0.0063  0.0062
700  0.1144  0.1000
800  0.2682  0.2357
850  0.2930  0.2670
900  0.3042  0.2809
950  0.3103  0.2825
850 to 950 K: continuous +5.90 %
850 to 950 K: self-limiting +5.81 %
850 to 950 K: capture velocity ratio 6.48
GPC AT 900 K: pulse (s), continuous (nm), self-limiting (nm)
0.25  0.0760  0.0758
0.50  0.1521  0.1508
1.00  0.3042  0.2809
2.00  0.6084  0.2825
4.00  1.2168  0.2825
GPC ratio, 2 s to 1 s: continuous 2.0000
GPC ratio, 2 s to 1 s: self-limiting 1.0058
pulse for one continuous monolayer 0.929 s
largest relative error: continuous 1.2e-05
largest relative error: self-limiting 1.0e-05
flat-limit change, 850 to 950 K +0.0007 %
THERMAL DIFFUSION: factor, GPC at 900 K (nm), 850-950 K change (%)
0.00  0.4123  +8.57
0.50  0.3042  +5.90
0.75  0.2588  +4.44
1.00  0.2189  +2.91
OTHER EFFECTS (rough estimates)
layer thickening, 850 to 950 K 3.0 %
flow 100 cm/s, channel 3 cm, wafer 5 cm: depletion 7.7 %
Ga vapour/feed fraction at 950 K 0.022 %
implied capture probability at 950 K 0.28
verified
```
